# Methyl Loss per Aluminium from the Microbalance Mass Ratio: a program that tests the result

```python
"""
Result under test: in stationary growth of Al2O3 from Al(CH3)3 and H2O,
    x = [M(Al(CH3)3) - R * M(AlO1.5)] / M(CH4)
x : mean number of methyls lost as CH4 in the metal pulse, per Al retained
R : mass gain of the metal half-cycle / mass gain of the complete cycle
With h hydrogens and q methyls retained per Al, M(AlO1.5) is replaced by
    mu = M(AlO1.5) + h*M(H2O)/2 + q*(M(CH3) - M(O)/2).
The formulas are tested on a stochastic surface model that weighs the solid
and counts methane events separately. All molar masses are in g/mol.
"""
import numpy as np
from scipy.constants import N_A
from scipy.optimize import brentq
from pyscf.data.elements import MASSES

M_H, M_C, M_O, M_AL = (float(MASSES[z]) for z in (1, 6, 8, 13))
M_CH3 = M_C + 3 * M_H
M_CH4 = M_C + 4 * M_H
M_H2O = 2 * M_H + M_O
M_TMA = M_AL + 3 * M_CH3
M_OXIDE = M_AL + 1.5 * M_O


def ligands_lost(ratio, mass_per_al=M_OXIDE):
    return (M_TMA - ratio * mass_per_al) / M_CH4


def retained_mass(h, q):
    return M_OXIDE + h * M_H2O / 2 + q * (M_CH3 - M_O / 2)


def grow(seed, p_condense, hydrolysed=0, p_bury=0.0, oh_start=2000,
         skip=20, cycles=60, sites=2000):
    """Run pulses on a surface; return R and means per Al after 'skip'."""
    rng = np.random.default_rng(seed)
    al, oxygen, oh, methyl, buried = 0, 10 * sites, oh_start, 0, 0

    def solid_mass():
        return (al * M_AL + oxygen * M_O + oh * M_H
                + (methyl + buried) * M_CH3)

    half = full = 0.0
    methane = water_out = 0
    for cycle in range(skip + cycles):
        if cycle == skip:
            al_0, oh_0, buried_0 = al, oh, buried
        m_start = solid_mass()
        released = 0
        # Metal pulse: adsorption stops when methyls crowd the surface.
        while methyl < sites:
            k = int(rng.binomial(3, min(1.0, oh / sites)))
            k = min(k, oh)
            al += 1
            oh -= k
            methyl += 3 - k
            released += k
        m_half = solid_mass()
        # Water pulse: methyl exchange, OH condensation, bridge hydrolysis.
        kept = int(rng.binomial(methyl, p_bury))
        exchanged = methyl - kept
        buried += kept
        methyl = 0
        oh += exchanged
        oxygen += exchanged
        pairs = int(rng.binomial(oh // 2, p_condense))
        oh += 2 * (hydrolysed - pairs)
        oxygen += hydrolysed - pairs
        if cycle >= skip:
            half += m_half - m_start
            full += solid_mass() - m_start
            methane += released
            water_out += pairs - hydrolysed
    n = al - al_0
    return dict(R=half / full, x=methane / n, water=water_out / n,
                h=(oh - oh_0) / n, q=(buried - buried_0) / n,
                water_step=(full - half) / n)


print("Molar masses (g/mol): Al(CH3)3 %.3f, CH4 %.3f" % (M_TMA, M_CH4))
print("Molar masses (g/mol): AlO1.5 %.3f, H2O %.3f" % (M_OXIDE, M_H2O))

# Stationary growth in three regimes of hydroxyl chemistry.
x_zero = (M_TMA - M_OXIDE) / M_CH4
print("x at which the water step has zero mass: %.3f" % x_zero)
regimes = [("strong condensation", grow(1, 0.40)),
           ("weak condensation", grow(2, 0.05)),
           ("bridge hydrolysis", grow(3, 0.02, hydrolysed=200))]
for name, run in regimes:
    x_ratio = ligands_lost(run["R"])
    print("Surface model, %s:" % name)
    print("  R %.4f, x counted %.4f, x from R %.4f"
          % (run["R"], run["x"], x_ratio))
    print("  net H2O released per Al %.4f, 3/2 - x %.4f"
          % (run["water"], 1.5 - run["x"]))
    print("  water-step mass per Al (g/mol) %.3f" % run["water_step"])
    # Tolerance: finite window leaves a small random change of OH count.
    assert abs(x_ratio - run["x"]) < 0.003
    assert abs(run["water"] - (1.5 - run["x"])) < 0.003
    assert (run["water_step"] > 0) == (run["x"] > x_zero)
assert regimes[0][1]["x"] < x_zero < regimes[1][1]["x"] < 1.5
assert regimes[2][1]["x"] > 1.5

# Cases outside the conditions: transient hydroxyls and buried methyls.
outside = [("first cycle, excess OH",
            grow(4, 0.05, oh_start=3000, skip=0, cycles=1)),
           ("5 % of methyls buried", grow(5, 0.05, p_bury=0.05))]
for name, run in outside:
    mu = retained_mass(run["h"], run["q"])
    simple = ligands_lost(run["R"])
    general = ligands_lost(run["R"], mu)
    bias = run["R"] * (mu - M_OXIDE) / M_CH4
    print("Surface model, %s:" % name)
    print("  h %.4f, q %.4f, R %.4f" % (run["h"], run["q"], run["R"]))
    print("  x counted %.4f, simple formula %.4f, general %.4f"
          % (run["x"], simple, general))
    assert abs(general - run["x"]) < 1e-8
    assert abs(simple - run["x"] - bias) < 1e-8
    assert abs(simple - run["x"]) > 0.01

# Worked example: chosen readings, rough quartz and film parameters.
f_quartz = 6.0e6          # Hz
rho_quartz = 2650.0       # kg/m3
v_quartz = 3336.0         # m/s, shear wave
rho_film = 3000.0         # kg/m3
v_film = 4500.0           # m/s, shear wave
temperature = 450.0       # K
step_half, step_full = -2.65, -2.80   # Hz
quartz_mass = rho_quartz * v_quartz / (2 * f_quartz)   # kg/m2
to_ng_cm2 = 1e8           # from kg/m2
m_half = -step_half / f_quartz * quartz_mass
m_full = -step_full / f_quartz * quartz_mass
R = step_half / step_full
x = ligands_lost(R)
al_density = m_full * 1e3 / M_OXIDE * N_A * 1e-18      # per nm2
print("Example: crystal %.1f MHz at %.0f K" % (f_quartz / 1e6, temperature))
print("Quartz density %.0f kg/m3, shear speed %.0f m/s"
      % (rho_quartz, v_quartz))
print("Film density %.0f kg/m3, shear speed %.0f m/s" % (rho_film, v_film))
print("Frequency steps (Hz): half-cycle %.2f, cycle %.2f"
      % (step_half, step_full))
print("Quartz areal mass %.2f mg/cm2" % (quartz_mass * 100))
print("Mass per Hz %.3f ng/cm2" % (quartz_mass / f_quartz * to_ng_cm2))
print("Mass gains (ng/cm2): half-cycle %.2f, cycle %.2f"
      % (m_half * to_ng_cm2, m_full * to_ng_cm2))
print("R %.4f; methyls lost per Al x %.3f; left %.3f" % (R, x, 3 - x))
print("Al added per cycle %.3f nm^-2" % al_density)
print("Methyls lost %.2f nm^-2, left %.2f nm^-2"
      % (x * al_density, (3 - x) * al_density))
print("Thickness per cycle %.4f nm" % (m_full / rho_film * 1e9))
print("Net H2O released by condensation per Al %.4f" % (1.5 - x))


# Acoustic test: free two-layer resonator, not the linear mass law.
def relative_shift(thickness):
    def boundary(d):
        phase = 2 * np.pi * f_quartz * (1 - d) * thickness / v_film
        return (rho_quartz * v_quartz * np.tan(np.pi * d)
                - rho_film * v_film * np.tan(phase))
    return brentq(boundary, 0.0, 0.01, xtol=1e-20, rtol=1e-15)


old_film = 100e-9
d0, d1, d2 = (relative_shift(old_film + m / rho_film)
              for m in (0.0, m_half, m_full))
single_error = (d2 - d0) * quartz_mass / m_full - 1
ratio_error = (d1 - d0) / (d2 - d0) / (m_half / m_full) - 1
print("Resonator with %.0f nm old film:" % (old_film * 1e9))
print("  relative error of one mass step %.2e, of R %.2e"
      % (single_error, ratio_error))
assert abs(single_error) < 0.005
assert abs(ratio_error) < 1e-6
assert abs(ratio_error) < 0.01 * abs(single_error)

# Plateau noise: propagated formula against random readings.
noise = 0.02              # Hz, one standard deviation per plateau
sigma_R = noise * np.sqrt(1 + R**2 + (1 - R)**2) / abs(step_full)
sigma_x = sigma_R * M_OXIDE / M_CH4
rng = np.random.default_rng(6)
plateaus = rng.normal(0, noise, (200000, 3)) + [0, step_half, step_full]
samples = ligands_lost((plateaus[:, 1] - plateaus[:, 0])
                       / (plateaus[:, 2] - plateaus[:, 0]))
print("Plateau noise %.3f Hz: sigma_x formula %.4f, sampled %.4f"
      % (noise, sigma_x, samples.std()))
# Tolerance: sampling error plus second-order terms in noise/step.
assert abs(samples.std() / sigma_x - 1) < 0.02

# Size of neglected effects; the input magnitudes are rough.
h_film, q_film = 0.05, 0.01
thermal_slope, thermal_offset = 40.0, 1e-3   # Hz/K, K
physisorbed = 0.01                           # molecules per retained Al
shift_h = ligands_lost(R, retained_mass(h_film, 0)) - x
shift_q = ligands_lost(R, retained_mass(0, q_film)) - x
df = thermal_slope * thermal_offset
shift_T = abs(ligands_lost((step_half - df) / step_full) - x)
R_chemisorbed = R - physisorbed * M_TMA / M_OXIDE
shift_p = ligands_lost(R_chemisorbed) - x
print("Corrections to x of the example:")
print("  retained H, %.2f per Al: %+.4f" % (h_film, shift_h))
print("  buried methyl, %.2f per Al: %+.4f" % (q_film, shift_q))
print("  thermal offset %.1f mK at %.0f Hz/K: +/- %.4f"
      % (thermal_offset * 1e3, thermal_slope, shift_T))
print("  Al(CH3)3 weighed, then desorbed, %.2f per Al: %+.4f" % (physisorbed, shift_p))
assert max(abs(shift_h), abs(shift_q), shift_T, abs(shift_p)) < 0.1

print("all tests passed")
```

Printed output:

```
Molar masses (g/mol): Al(CH3)3 72.087, CH4 16.043
Molar masses (g/mol): AlO1.5 50.980, H2O 18.015
x at which the water step has zero mass: 1.316
Surface model, strong condensation:
  R 1.0830, x counted 1.0519, x from R 1.0518
  net H2O released per Al 0.4482, 3/2 - x 0.4481
  water-step mass per Al (g/mol) -4.233
Surface model, weak condensation:
  R 0.9562, x counted 1.4547, x from R 1.4548
  net H2O released per Al 0.0452, 3/2 - x 0.0453
  water-step mass per Al (g/mol) 2.233
Surface model, bridge hydrolysis:
  R 0.9036, x counted 1.6217, x from R 1.6218
  net H2O released per Al -0.1218, 3/2 - x -0.1217
  water-step mass per Al (g/mol) 4.913
Surface model, first cycle, excess OH:
  h -0.5180, q 0.0000, R 0.9637
  x counted 1.7113, simple formula 1.4310, general 1.7113
Surface model, 5 % of methyls buried:
  h 0.0001, q 0.0809, R 0.9580
  x counted 1.4151, simple formula 1.4492, general 1.4151
Example: crystal 6.0 MHz at 450 K
Quartz density 2650 kg/m3, shear speed 3336 m/s
Film density 3000 kg/m3, shear speed 4500 m/s
Frequency steps (Hz): half-cycle -2.65, cycle -2.80
Quartz areal mass 73.67 mg/cm2
Mass per Hz 12.278 ng/cm2
Mass gains (ng/cm2): half-cycle 32.54, cycle 34.38
R 0.9464; methyls lost per Al x 1.486; left 1.514
Al added per cycle 4.061 nm^-2
Methyls lost 6.03 nm^-2, left 6.15 nm^-2
Thickness per cycle 0.1146 nm
Net H2O released by condensation per Al 0.0141
Resonator with 100 nm old film:
  relative error of one mass step -8.15e-04, of R 2.50e-08
Plateau noise 0.020 Hz: sigma_x formula 0.0313, sampled 0.0312
Corrections to x of the example:
  retained H, 0.05 per Al: -0.0266
  buried methyl, 0.01 per Al: -0.0042
  thermal offset 1.0 mK at 40 Hz/K: +/- 0.0454
  Al(CH3)3 weighed, then desorbed, 0.01 per Al: +0.0449
all tests passed
```
